# Choosing Three-Omega Frequencies by the Determinant of the Fisher Information: verification in Python

```python
"""
Result under test: for a three-omega heater line on a film on a substrate,
three combinations of the nine parameters are invisible at every frequency;
fixing three parameters cures this exactly when a minor of the null-vector
matrix is nonzero; the determinant-optimal division of measuring time is found
by a monotone multiplicative update with a computable optimality gap.

Parameters (SI): k_s, C_s substrate conductivity and volumetric heat capacity;
k_f, C_f, d film conductivity, heat capacity, thickness; R film/substrate
boundary resistance; b heater half-width; H heater heat capacity per area;
alpha temperature coefficient of the heater's electrical resistance.
Frequencies are those of the current; the temperature oscillates at twice that.
"""
from itertools import combinations
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.special import kv

rng = np.random.default_rng(7)
names = ["k_s", "C_s", "k_f", "C_f", "d", "R", "b", "H", "alpha"]
heater_thickness, heater_heat_capacity = 60e-9, 2.6e6
nominal = np.array([140.0, 1.65e6, 1.3, 1.65e6, 1e-6, 2e-8, 30e-6,
                    heater_heat_capacity * heater_thickness, 2e-3])
line_length, resistivity, temperature = 2e-3, 1.5e-7, 300.0
power_per_length, noise_density, total_time = 50.0, 100e-9, 600.0
wafer_thickness = 500e-6
resistance = resistivity * line_length / (2 * nominal[6] * heater_thickness)
current = np.sqrt(2 * power_per_length * line_length / resistance)


def quadrature(panels):
    """Nodes in x = lambda*b and weights that include (sin x / x)^2.

    The last node carries the averaged tail of an integrand that falls
    as 1/x beyond the cut-off.
    """
    edges = np.r_[0, 1e-3, 1e-2, 0.03, 0.1, 0.3, 1,
                  np.pi * np.arange(1, panels + 1)]
    gx, gw = np.polynomial.legendre.leggauss(12)
    half = np.diff(edges) / 2
    x = (edges[:-1, None] + half[:, None] * (1 + gx)).ravel()
    weight = (half[:, None] * gw).ravel() * (np.sin(x) / x) ** 2
    return np.r_[x, edges[-1]], np.r_[weight, 1 / (4 * edges[-1])]


x_nodes, kernel = quadrature(60)
x_fine, kernel_fine = quadrature(300)


def through_film(g, gamma, k_f, d):
    """Surface impedance of a film whose lower face sees impedance g."""
    y, t = k_f * gamma, np.tanh(gamma * d)
    return (g * y + t) / (y * (1 + g * y * t))


def line_impedance(freq, p):
    """Mean heater temperature per unit power per length, K m/W."""
    k_s, C_s, k_f, C_f, d, R, b, H, _ = p
    omega = 4 * np.pi * np.atleast_1d(freq)[:, None]
    g_sub = 1 / (k_s * np.sqrt((x_nodes / b) ** 2 + 1j * omega * C_s / k_s))
    gamma = np.sqrt(1j * omega * C_f / k_f)
    far = through_film(R, gamma, k_f, d)
    body = (through_film(g_sub + R, gamma, k_f, d) - far) @ kernel
    z = (body + np.pi / 2 * far[:, 0]) / (np.pi * b)
    return z / (1 + 2j * omega[:, 0] * b * H * z)


def voltage_from(z, alpha):
    return 0.5 * current * resistance * alpha * power_per_length * z


def signal(freq, p):
    return voltage_from(line_impedance(freq, p), p[8])


def log_derivatives(freq, p, h=3e-3):
    columns = []
    for j in range(9):
        def shifted(m):
            q = p.copy()
            q[j] *= np.exp(m * h)
            return signal(freq, q)
        columns.append((8 * (shifted(1) - shifted(-1))
                        - (shifted(2) - shifted(-2))) / (12 * h))
    return np.array(columns).T


def rows(freq, p=nominal):
    """Derivatives in noise units, both quadratures, full measuring time."""
    j = log_derivatives(freq, p)
    return np.stack([j.real, j.imag], 1) * np.sqrt(total_time) / noise_density


def triangular(a, w):
    weighted = np.sqrt(w)[:, None, None] * a
    return np.linalg.qr(weighted.reshape(-1, a.shape[2]), mode="r")


def log_det(a, w):
    return 2 * np.sum(np.log(np.abs(np.diag(triangular(a, w))) + 1e-300))


def covariance(a, w):
    inverse = np.linalg.inv(triangular(a, w))
    return inverse @ inverse.T


def optimise(a, gap_goal=1e-3, limit=60000):
    n, _, p = a.shape
    flat = a.reshape(-1, p)
    q = np.linalg.qr(flat / np.linalg.norm(flat, axis=0))[0]
    w, history = np.full(n, 1 / n), []
    for _ in range(limit):
        m = (q * np.repeat(w, 2)[:, None]).T @ q
        history.append(np.linalg.slogdet(m)[1])
        d = np.sum((q @ np.linalg.inv(m)) * q, 1).reshape(n, 2).sum(1)
        gap = d.max() - p
        if gap < gap_goal:
            break
        w = w * d / p
        w /= w.sum()
    assert gap < 5e-3
    assert np.min(np.diff(history)) > -1e-10
    return w, gap, len(history), q.reshape(n, 2, p), history[-1]


def merge(freq, w):
    groups = []
    for i in np.flatnonzero(w > 0.01):
        if groups and i == groups[-1][-1] + 1:
            groups[-1].append(i)
        else:
            groups.append([i])
    weight = np.array([w[g].sum() for g in groups])
    centre = np.array([np.exp(w[g] @ np.log(freq[g]) / w[g].sum())
                       for g in groups])
    return centre, weight / weight.sum()


def fuller_impedance(freq, p, k_lateral=0.0, sheet=0.0, wafer=None, modes=1):
    """Adds lateral conduction in film and heater, and a cooled wafer base."""
    k_s, C_s, k_f, C_f, d, R, b, H, _ = p
    lam, n = x_fine / b, np.arange(modes)
    shape = ((-1.0) ** n[:, None] * x_fine ** 2
             / (x_fine ** 2 - (n[:, None] * np.pi) ** 2))
    result = []
    for f in np.atleast_1d(freq):
        omega = 4 * np.pi * f
        q = np.sqrt(lam ** 2 + 1j * omega * C_s / k_s)
        g = (1 if wafer is None else np.tanh(q * wafer)) / (k_s * q) + R
        gamma = np.sqrt((k_lateral * lam ** 2 + 1j * omega * C_f) / k_f)
        top = through_film(g, gamma, k_f, d)
        far = 0 if k_lateral else through_film(R, gamma[0], k_f, d)
        matrix = 2 / np.pi * (shape * (kernel_fine * (top - far))) @ shape.T
        matrix[1:] *= 2
        matrix = matrix + far * np.eye(modes)
        load = np.diag(sheet * (n * np.pi / b) ** 2 + 1j * omega * H)
        t = np.linalg.solve(np.eye(modes) + matrix @ load, matrix[:, 0])
        result.append(t[0] / (2 * b))
    return np.array(result)


# ---- Heat-flow model against independent calculations ----
bare = nominal.copy()
bare[[2, 3, 4, 5, 7]] = [bare[0], bare[1], 1e-12, 1e-18, 1e-12]
for f in (1e3, 3e4):
    q = np.sqrt(4j * np.pi * f * bare[1] / bare[0])
    width = 2 * bare[6]

    def pair(u):
        return 2 * (width - u) / width ** 2 * kv(0, q * u)
    direct = (quad(lambda u: pair(u).real, 0, width, limit=200)[0]
              + 1j * quad(lambda u: pair(u).imag, 0, width, limit=200)[0])
    direct /= np.pi * bare[0]
    assert abs(line_impedance(f, bare)[0] / direct - 1) < 1e-4

k_f, C_f, d_film = nominal[2:5]
r_film, c_film, g_low = d_film / k_f, C_f * d_film, 5e-8
omega = 4 * np.pi * 8e4
slab = expm(np.array([[0, r_film * 1e6], [1j * omega * c_film / 1e6, 0]]))
top_t, top_q = slab @ np.array([g_low * 1e6, 1.0])
recursion = through_film(g_low, np.sqrt(1j * omega * C_f / k_f), k_f, d_film)
assert abs(top_t / top_q / 1e6 / recursion - 1) < 1e-10

errors = []
for omega in (2e4, 1e4):
    exact = through_film(g_low, np.sqrt(1j * omega * C_f / k_f), k_f, d_film)
    series = g_low + r_film - 1j * omega * c_film * (
        g_low ** 2 + g_low * r_film + r_film ** 2 / 3)
    errors.append(abs(exact - series))
assert abs(errors[0] / errors[1] - 4) < 0.1

# An isothermal strip has the logarithmic radius b/2.
f_slow = (0.01 / bare[6]) ** 2 * bare[0] / bare[1] / (4 * np.pi)
strip = fuller_impedance(f_slow, bare, sheet=100.0, modes=20)[0]
strip_law = np.log(4 / (0.01 * np.sqrt(1j))) - np.euler_gamma
assert abs(strip * np.pi * bare[0] - strip_law) < 0.015

# ---- Voltage and noise conventions ----
phase = 2 * np.pi * np.arange(256) / 256
rise = 0.7 - 0.3j
v_time = current * np.cos(phase) * resistance * (
    1 + nominal[8] * (rise * np.exp(2j * phase)).real)
third = 2 * np.mean(v_time * np.exp(-3j * phase))
assert abs(third / (0.5 * current * resistance * nominal[8] * rise) - 1) < 1e-9
samples, step = 200, 0.01
noise = rng.normal(size=(4000, samples))
estimate = 2 * noise @ np.cos(2 * np.pi * 9 * np.arange(samples) / samples)
estimate /= samples
assert abs(np.var(estimate) / (2 * step / (samples * step)) - 1) < 0.1

# ---- Exact degeneracies ----
null = np.array([[1, 1, 1, 1, 0, -1, 0, 1, 1],
                 [0, 0, 1, -1, 1, 0, 0, 0, 0],
                 [0, -2, 0, -2, 1, 1, 1, -1, 0]], float).T
grid = np.geomspace(1e3, 1e5, 41)
base_signal = signal(grid, nominal)
null_change = max(np.max(np.abs(signal(grid, nominal * 2 ** v) / base_signal - 1))
                  for v in null.T)
assert null_change < 1e-10
raw = log_derivatives(grid, nominal)
heat_term = -8j * np.pi * grid * nominal[6] * nominal[7] \
    * line_impedance(grid, nominal)
assert np.max(np.abs(raw[:, 7] / base_signal - heat_term)) < 1e-8

all_rows = rows(grid)
uniform = np.full(len(grid), 1 / len(grid))
singular = np.linalg.svd(all_rows.reshape(-1, 9), compute_uv=False)
singular /= singular[0]
assert singular[5] > 1e3 * singular[6]
constants_found, singular_dets = [], []
for fixed in combinations(range(9), 3):
    free = [j for j in range(9) if j not in fixed]
    minor = np.linalg.det(null[list(fixed)])
    value = log_det(all_rows[:, :, free], uniform)
    if abs(minor) > 1e-9:
        constants_found.append(value - 2 * np.log(abs(minor)))
    else:
        singular_dets.append(value)
assert np.ptp(constants_found) < 1e-3
assert max(singular_dets) < min(constants_found) - 10

# ---- Optimal schedules ----
free6, free5 = [0, 1, 2, 3, 5, 7], [0, 1, 2, 3, 7]
fine_grid = np.geomspace(1e3, 1e5, 201)
fine_rows = rows(fine_grid)
designs = {}
for free in (free6, free5):
    p = len(free)
    a = all_rows[:, :, free]
    w, gap, count, q_rows, q_log = optimise(a)
    f_m, w_m = merge(grid, w)
    a_m = rows(f_m)[:, :, free]
    best = log_det(a, w)
    cov = covariance(a_m, w_m)
    fine = fine_rows[:, :, free]
    d_fine = np.einsum("ija,ab,ijb->i", fine, cov, fine)
    designs[p] = dict(
        w=w, gap=gap, count=count, q=q_rows, q_log=q_log, f=f_m, wm=w_m,
        a=a_m, cov=cov, merged=np.exp((log_det(a_m, w_m) - best) / p),
        sweep=np.exp((log_det(a, uniform) - best) / p),
        bound=np.exp(-(d_fine.max() - p) / p))
    assert designs[p]["merged"] > 0.95 and designs[p]["sweep"] < 1
six, five = designs[6], designs[5]

single = np.einsum("ija,ijb->iab", six["q"], six["q"])
subset_efficiency = {}
for size in (3, 4):
    index = np.array(list(combinations(range(len(grid)), size)))
    total = sum(single[index[:, c]] for c in range(size)) / size
    top = np.log(np.max(np.linalg.det(total)))
    assert top <= six["q_log"] + six["gap"] + 1e-9
    subset_efficiency[size] = np.exp((top - six["q_log"]) / 6)

sd6, sd5 = np.sqrt(np.diag(six["cov"])), np.sqrt(np.diag(five["cov"]))
_, s6, v6 = np.linalg.svd(triangular(six["a"], six["wm"]))
soft = v6[-1] * np.sign(v6[-1][np.argmax(np.abs(v6[-1]))])

low_rows = rows(np.geomspace(1e3, 1e4, 41))[:, :, free6]
sd_low = np.sqrt(covariance(low_rows, uniform)[4, 4])
sd_wide = np.sqrt(covariance(all_rows[:, :, free6], uniform)[4, 4])
assert sd_low > 3 * sd_wide

# ---- Repeated nonlinear fits against the predicted covariance ----


def whiten(v, design):
    scale = np.sqrt(design["wm"] * total_time) / noise_density
    return (np.stack([v.real, v.imag], 1) * scale[:, None]).ravel()


def fit_matrix(design):
    a = np.sqrt(design["wm"])[:, None, None] * design["a"]
    return np.linalg.pinv(a.reshape(-1, a.shape[2]), rcond=1e-14)


solver5, truth = fit_matrix(five), signal(five["f"], nominal)
fits = []
for _ in range(400):
    data = whiten(truth, five) + rng.normal(size=2 * len(truth))
    shift = np.zeros(5)
    for _ in range(4):
        trial = nominal.copy()
        trial[free5] *= np.exp(shift)
        shift = shift + solver5 @ (data - whiten(signal(five["f"], trial), five))
    fits.append(shift)
fit_ratio = np.std(fits, axis=0) / sd5
assert np.max(np.abs(fit_ratio - 1)) < 0.15

# ---- A wrong initial guess of film conductivity ----
other = nominal.copy()
other[2] *= 1.5
other_rows = rows(grid, other)[:, :, free5]
other_w = optimise(other_rows)[0]
guess_efficiency = np.exp((log_det(rows(five["f"], other)[:, :, free5], five["wm"])
                           - log_det(other_rows, other_w)) / 5)

# ---- Effects left out of the model ----
lorenz = np.pi ** 2 / 3 * (const.k / const.e) ** 2
sheet = lorenz * temperature / resistivity * heater_thickness
plain = fuller_impedance(five["f"], nominal)
# The two models use different quadrature cut-offs, hence the tolerance.
assert np.max(np.abs(plain / line_impedance(five["f"], nominal) - 1)) < 1e-6


def lateral(freq, in_film, in_heater, modes):
    return fuller_impedance(freq, nominal, k_lateral=k_f * in_film,
                            sheet=sheet * in_heater, modes=modes)


def lateral_both(freq):
    """Film and heater together: the flux is singular at the heater edge,
    so the error falls as 1/modes and is removed by extrapolation."""
    z = [lateral(freq, 1, 1, m) for m in (40, 80, 160)]
    ratio = np.abs(z[0] - z[1]) / np.abs(z[1] - z[2])
    return 2 * z[1] - z[0], 2 * z[2] - z[1], ratio


film_only, heater_only = lateral(five["f"], 1, 0, 40), lateral(five["f"], 0, 1, 40)
assert np.max(np.abs(film_only / lateral(five["f"], 1, 0, 80) - 1)) < 1e-5
assert np.max(np.abs(heater_only / lateral(five["f"], 0, 1, 80) - 1)) < 1e-5
both_coarse, both, mode_ratio = lateral_both(five["f"])
assert np.all((mode_ratio > 1.3) & (mode_ratio < 3))
# Only the size of the neglected effect is wanted, so 5 % of it is enough.
assert np.all(np.abs(both - both_coarse) < 0.05 * np.abs(both - plain))


def bias(z, design, solver):
    change = z - fuller_impedance(design["f"], nominal)
    return solver @ whiten(voltage_from(change, nominal[8]), design)


wrong_r = nominal.copy()
wrong_r[5] *= 1.5
effects = {
    "film lateral": film_only,
    "heater lateral": heater_only,
    "film and heater lateral": both,
    "finite wafer": fuller_impedance(five["f"], nominal, wafer=wafer_thickness),
    "R 50% higher": fuller_impedance(five["f"], wrong_r)}
biases = {name: bias(z, five, solver5) for name, z in effects.items()}
mode_error = np.abs(bias(both_coarse, five, solver5)
                    - biases["film and heater lateral"])
six_coarse, six_both, _ = lateral_both(six["f"])
solver6 = fit_matrix(six)
bias_r, bias_r_coarse = (bias(z, six, solver6)[4] for z in (six_both, six_coarse))
z_dc = fuller_impedance(1e-3, nominal, wafer=wafer_thickness)[0].real
dc_rise = power_per_length * z_dc
sub_rise = dc_rise - power_per_length * (r_film + nominal[5]) / (2 * nominal[6])
radiation = 4 * const.sigma * temperature ** 3 * 2 * nominal[6] * z_dc
pad = 4 * const.epsilon_0 * 2 * nominal[6] * line_length / d_film
leak = 2 * np.pi * 3 * grid[-1] * resistance * pad
depth = np.sqrt(nominal[0] / nominal[1] / (4 * np.pi * grid[0]))
johnson = np.sqrt(4 * const.k * temperature * resistance)
assert johnson < noise_density


def listing(values, form):
    return " ".join(format(v, form) for v in values)


print("k_s, k_f (W/m/K):", nominal[0], nominal[2])
print("C_s, C_f (MJ/m3/K):", nominal[1] / 1e6, nominal[3] / 1e6)
print(f"film d {d_film*1e9:.0f} nm, width 2b {2e6*nominal[6]:.0f} um, "
      f"heater {heater_thickness*1e9:.0f} nm")
print(f"R {nominal[5]:.1e} m2K/W, film d/k_f {r_film:.2e} m2K/W")
print(f"H {nominal[7]:.3f} J/m2/K, film C_f*d {c_film:.2f} J/m2/K")
print(f"alpha {nominal[8]:.1e} 1/K, resistivity {resistivity*1e8:.0f} uOhm cm")
print(f"line {line_length*1e3:.0f} mm, {resistance:.1f} Ohm, "
      f"current amplitude {current*1e3:.1f} mA")
print(f"current density "
      f"{current/(2*nominal[6]*heater_thickness)/1e10:.2f} MA/cm2")
print(f"power {power_per_length:.0f} W/m, total time {total_time:.0f} s")
print(f"noise {noise_density*1e9:.0f}, Johnson part {johnson*1e9:.2f} nV/sqrt(Hz)")
for i in (0, 20, 40):
    print(f"at {grid[i]/1e3:.0f} kHz: V3 real, imag "
          f"{base_signal[i].real*1e3:.4f}, {base_signal[i].imag*1e3:.4f} mV")
print(f"signal change on doubling along null vectors: {null_change:.1e}")
print("singular values 1-5 (relative):", listing(singular[:5], ".1e"))
print("singular values 6-9 (relative, last three numerical noise):", listing(singular[5:], ".1e"))
print("fixed triples that suffice, fail:", len(constants_found), len(singular_dets))
for label, d in (("R free", six), ("R fixed", five)):
    print(f"{label}: updates {d['count']}, gap {d['gap']:.1e}")
    print("  frequencies (kHz):", listing(d["f"] / 1e3, ".2f"))
    print("  time shares (%):", listing(100 * d["wm"], ".1f"))
    print(f"  efficiency merged {d['merged']:.4f}, equal sweep {d['sweep']:.4f}")
    print(f"  efficiency lower bound on 201-point grid {d['bound']:.4f}")
print("best equal-time 3, 4 frequencies, R free, efficiency:",
      listing(subset_efficiency.values(), ".4f"))
print("linear estimate of sd (%), R free, k_s C_s k_f C_f R H:", listing(100 * sd6, ".3g"))
print("sd (%), R fixed, k_s C_s k_f C_f H:", listing(100 * sd5, ".3g"))
print(f"k_f sd ratio, R free / R fixed: {sd6[2]/sd5[2]:.1f}")
print("softest direction k_s C_s k_f C_f R H:", listing(soft, ".3f"))
print(f"sd along softest direction (ln units): {1/s6[-1]:.2e}")
print(f"sd of ln R, sweep to 10 kHz / to 100 kHz: {sd_low/sd_wide:.1f}")
print("fit scatter / predicted sd:", listing(fit_ratio, ".3f"))
print(f"efficiency against grid optimum if k_f is 1.5 times the guess: {guess_efficiency:.3f}")
print("Linear bias (%), R fixed, k_s C_s k_f C_f H:")
for name, value in biases.items():
    print(f"  {name}:", listing(100 * value, ".3g"))
print("  change with coarser modes, both lateral:", listing(100 * mode_error, ".1g"))
print(f"linear estimate of ln R shift, both lateral, R free: {bias_r:.3g} "
      f"(coarser modes {bias_r_coarse:.3g})")
print(f"steady rise heater {dc_rise:.2f} K, substrate part {sub_rise:.2f} K")
print(f"k_s change for k_s ~ T^-1.3: {-130*sub_rise/temperature:.3f} %")
print(f"heater resistance change: {100*nominal[8]*dc_rise:.3f} %")
print(f"black-body radiated fraction {radiation:.1e}, lumped leakage phase {leak:.1e} rad")
print(f"heat depth at 1 kHz {depth*1e6:.0f} um, / length {depth/line_length:.3f}")
print("checks complete")
```

Running it gives:

```
k_s, k_f (W/m/K): 140.0 1.3
C_s, C_f (MJ/m3/K): 1.65 1.65
film d 1000 nm, width 2b 60 um, heater 60 nm
R 2.0e-08 m2K/W, film d/k_f 7.69e-07 m2K/W
H 0.156 J/m2/K, film C_f*d 1.65 J/m2/K
alpha 2.0e-03 1/K, resistivity 15 uOhm cm
line 2 mm, 83.3 Ohm, current amplitude 49.0 mA
current density 1.36 MA/cm2
power 50 W/m, total time 600 s
noise 100, Johnson part 1.18 nV/sqrt(Hz)
at 1 kHz: V3 real, imag 3.5750, -0.3852 mV
at 10 kHz: V3 real, imag 3.0152, -0.5350 mV
at 100 kHz: V3 real, imag 1.6759, -1.2297 mV
signal change on doubling along null vectors: 1.1e-16
singular values 1-5 (relative): 1.0e+00 1.5e-01 6.2e-02 8.7e-03 2.0e-03
singular values 6-9 (relative, last three numerical noise): 1.9e-06 1.4e-11 2.9e-13 4.3e-14
fixed triples that suffice, fail: 51 33
R free: updates 1238, gap 1.0e-03
  frequencies (kHz): 1.00 20.03 100.00
  time shares (%): 33.6 32.7 33.6
  efficiency merged 1.0000, equal sweep 0.6378
  efficiency lower bound on 201-point grid 0.9808
R fixed: updates 1129, gap 1.0e-03
  frequencies (kHz): 1.00 25.61 100.00
  time shares (%): 33.2 28.0 38.8
  efficiency merged 1.0002, equal sweep 0.6227
  efficiency lower bound on 201-point grid 0.9999
best equal-time 3, 4 frequencies, R free, efficiency: 1.0001 0.9450
linear estimate of sd (%), R free, k_s C_s k_f C_f R H: 0.0101 0.112 0.956 0.944 36.2 0.0331
sd (%), R fixed, k_s C_s k_f C_f H: 0.00255 0.019 0.00113 0.0062 0.0181
k_f sd ratio, R free / R fixed: 848.1
softest direction k_s C_s k_f C_f R H: -0.000 -0.003 0.026 -0.026 0.999 -0.001
sd along softest direction (ln units): 3.63e-01
sd of ln R, sweep to 10 kHz / to 100 kHz: 4.1
fit scatter / predicted sd: 0.997 1.009 1.001 0.985 0.966
efficiency against grid optimum if k_f is 1.5 times the guess: 1.000
Linear bias (%), R fixed, k_s C_s k_f C_f H:
  film lateral: 0.0571 -0.543 1.04 0.914 -2.79
  heater lateral: -0.000274 0.0803 -0.00257 0.00324 0.00155
  film and heater lateral: 0.0668 -0.417 1.36 1.1 -3.41
  finite wafer: 0.00619 -0.0652 0.00235 -0.00874 0.0161
  R 50% higher: 0.0228 0.0711 -1.32 1.39 -0.214
  change with coarser modes, both lateral: 0.0003 0.005 0.004 0.007 0.07
linear estimate of ln R shift, both lateral, R free: 7.51 (coarser modes 7.56)
steady rise heater 1.10 K, substrate part 0.44 K
k_s change for k_s ~ T^-1.3: -0.190 %
heater resistance change: 0.219 %
black-body radiated fraction 8.1e-06, lumped leakage phase 6.7e-04 rad
heat depth at 1 kHz 82 um, / length 0.041
checks complete
```
